# Methylsilane torsion: the A–E splitting and its reduction on deuteration: a numerical check

```python
"""
Result under test: the ground torsional A-E splitting of methylsilane at K = 0,
and the factor by which CH3 -> CD3 reduces it.
H = -F d^2/da^2 + (V3/2)(1 - cos 3a), with F = A1 + A2 and A_i = hbar^2/(2 I_i).
a: torsional angle; I1, I2: moments of the methyl and silyl tops about the axis;
sigma = 0 is the A level, sigma = +-1 the E pair; K: total axial angular momentum.
Tunnelling estimate: splitting = 108/sqrt(2 pi) F q^(3/4) exp(-4 sqrt q),
with q = V3/(9F). Energies are in cm^-1, lengths in angstrom, masses in u.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.csgraph import connected_components

U = const.atomic_mass
M_H = (const.m_p + const.m_e) / U
M_D = (const.physical_constants["deuteron mass"][0] + const.m_e) / U
# hbar^2/(2I) in cm^-1 for I = 1 u angstrom^2
ROT = const.h / (8 * np.pi**2 * const.c * 100 * U * 1e-20)
MHZ = const.c * 100 / 1e6

V3 = 600.0
R_CH, R_SIH, ANGLE = 1.09, 1.48, 111.0


def moment(mass, length, angle):
    return 3 * mass * (length * np.sin(np.radians(angle)))**2


def levels(F, V, sigma, kmax=14, V6=0.0, eps=0.0):
    """Torsional levels; F may vary as F[1 + eps(1 - cos 3a)/2]."""
    m = 3.0 * np.arange(-kmax, kmax + 1) + sigma
    H = np.diag(F * (1 + eps / 2) * m**2 + V / 2 + V6 / 2)
    near = -V / 4 - F * eps / 4 * m[1:] * m[:-1]
    H += np.diag(near, 1) + np.diag(near, -1)
    far = np.full(len(m) - 2, -V6 / 4)
    H += np.diag(far, 2) + np.diag(far, -2)
    return np.linalg.eigvalsh(H)


def splitting(F, V, **options):
    return levels(F, V, 1, **options)[0] - levels(F, V, 0, **options)[0]


def tunnelling_estimate(F, V):
    q = V / (9 * F)
    return 108 / np.sqrt(2 * np.pi) * F * q**0.75 * np.exp(-4 * np.sqrt(q))


def period_trace(E, F, V):
    """Trace of the transfer matrix over one period, in real space."""
    def rhs(a, y):
        w = (V / 2 * (1 - np.cos(3 * a)) - E) / F
        return [y[1], w * y[0], y[3], w * y[2]]
    end = solve_ivp(rhs, (0, 2 * np.pi / 3), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-12, atol=1e-12).y[:, -1]
    return end[0] + end[3]


def two_rotor_levels(A1, A2, V, mmax=30, count=9):
    """Lowest levels of both tops together, with no reduction to one angle.

    The blocks are found from the nonzero elements of the full matrix.
    """
    m = np.arange(-mmax, mmax + 1)
    n = len(m)
    one = sparse.identity(n)
    kinetic = (sparse.kron(sparse.diags(A1 * m**2), one)
               + sparse.kron(one, sparse.diags(A2 * m**2)))
    up = sparse.csr_matrix(np.eye(n, k=-3))
    coupling = sparse.kron(up, up.T) + sparse.kron(up.T, up)
    H = (kinetic + V / 2 * sparse.identity(n**2) - V / 4 * coupling).tocsr()
    blocks, label = connected_components(H, directed=False)
    found = []
    for block in range(blocks):
        index = np.flatnonzero(label == block)
        found.extend(np.linalg.eigvalsh(H[index][:, index].toarray()))
    return np.sort(found)[:count]


I_CH3 = moment(M_H, R_CH, ANGLE)
I_CD3 = moment(M_D, R_CH, ANGLE)
I_SIH3 = moment(M_H, R_SIH, ANGLE)
A2 = ROT / I_SIH3
A1 = {"CH3": ROT / I_CH3, "CD3": ROT / I_CD3}
F = {name: A1[name] + A2 for name in A1}
gap = {name: splitting(F[name], V3) for name in F}
ratio = gap["CH3"] / gap["CD3"]

# Real-space integration against matrix diagonalisation. Integration error is
# amplified by growth under the barrier, hence the relative tolerance 1e-4.
for name in F:
    top = 3 * np.sqrt(F[name] * V3)  # lies in the gap above the ground level
    roots = [brentq(lambda E: period_trace(E, F[name], V3) - target, 0, top,
                    xtol=1e-11) for target in (2.0, -1.0)]
    assert abs((roots[1] - roots[0]) / gap[name] - 1) < 1e-4
    assert abs(roots[0] - levels(F[name], V3, 0)[0]) < 1e-6

# Full two-rotor Hamiltonian: K = 0 triplet, then the K = +-1 levels.
offsets = {}
basis_error = {}
for name in F:
    eA, eE = levels(F[name], V3, 0)[0], levels(F[name], V3, 1)[0]
    triplet = np.array([eA, eE, eE])
    small = two_rotor_levels(A1[name], A2, V3, mmax=18)
    full = two_rotor_levels(A1[name], A2, V3)
    basis_error[name] = [np.max(abs(x[:3] - triplet)) for x in (small, full)]
    assert np.allclose(full[:3], triplet, rtol=0, atol=1e-7)
    rho = A2 / F[name]
    sig = np.array([-1, 0, 1])
    shift = -2 * gap[name] / 3 * np.cos(2 * np.pi * (sig - rho) / 3)
    centre = (eA + 2 * eE) / 3 + A1[name] * A2 / F[name]
    predicted = np.sort(np.repeat(centre + shift, 2))
    assert np.max(abs(full[3:] - predicted)) < 5e-3 * gap[name]
    offsets[name] = full[3:9:2] - np.mean(full[3:9])

# The barrier wave function leaves only the neglected second-derivative term.
a, f, v = sp.symbols("a f v", positive=True)
decay = sp.exp(-sp.Rational(2, 3) * sp.sqrt(v / f) * (1 - sp.cos(3 * a / 2)))
slow = 1 / sp.cos(3 * a / 4)
phi = decay * slow
residual = (-f * sp.diff(phi, a, 2) + v / 2 * (1 - sp.cos(3 * a)) * phi
            - sp.Rational(3, 2) * sp.sqrt(f * v) * phi
            + f * sp.diff(slow, a, 2) * decay)
for point in (0.2, 0.6, 1.0):
    value = residual.subs({a: sp.Float(point, 30), f: 2, v: 70}).evalf(20)
    assert abs(value) < 1e-12

# Error of the tunnelling estimate must fall as 1/sqrt(q).
mp.mp.dps = 40


def precise_splitting(q, kmax=18):
    lowest = []
    for sigma in (0, 1):
        H = mp.zeros(2 * kmax + 1)
        for i in range(2 * kmax + 1):
            H[i, i] = mp.mpf(3 * (i - kmax) + sigma)**2 + mp.mpf(9 * q) / 2
            if i:
                H[i, i - 1] = H[i - 1, i] = -mp.mpf(9 * q) / 4
        lowest.append(min(mp.eigsy(H, eigvals_only=True)))
    return float(lowest[1] - lowest[0])


error = {q: 1 - precise_splitting(q) / tunnelling_estimate(1.0, 9.0 * q)
         for q in (16, 64)}
assert 0 < error[64] < 0.04
assert 1.8 < error[16] / error[64] < 2.3

estimate = {name: tunnelling_estimate(F[name], V3) for name in F}
root_q = {name: np.sqrt(V3 / (9 * F[name])) for name in F}
prefactor = (F["CH3"] / F["CD3"])**0.25
exponential = np.exp(4 * (root_q["CD3"] - root_q["CH3"]))
assert abs(prefactor * exponential / ratio - 1) < 0.03
assert exponential > prefactor**2
fixed_frame = splitting(A1["CH3"], V3) / splitting(A1["CD3"], V3)
assert fixed_frame > 5 * ratio


def ratio_at(V=V3, V_D=None, r_D=R_CH, angle=ANGLE, **options):
    F_H = ROT / moment(M_H, R_CH, angle) + A2
    F_D = ROT / moment(M_D, r_D, angle) + A2
    V_D = V if V_D is None else V_D
    return splitting(F_H, V, **options) / splitting(F_D, V_D, **options)


print(f"Barrier V3 = {V3:.0f} cm^-1; angle to axis = {ANGLE:.0f} deg")
print(f"CH length = {R_CH:.2f} A; SiH length = {R_SIH:.2f} A")
print(f"Masses: H = {M_H:.5f} u; D = {M_D:.5f} u")
print(f"hbar^2/2I for I = 1 u A^2: {ROT:.4f} cm^-1")
print(f"I: CH3 {I_CH3:.4f}, CD3 {I_CD3:.4f}, SiH3 {I_SIH3:.4f} u A^2")
print(f"A2 of SiH3 = {A2:.4f} cm^-1")
for name in F:
    lowA, lowE = levels(F[name], V3, 0), levels(F[name], V3, 1)
    print(f"{name}: A1 = {A1[name]:.4f}, F = {F[name]:.4f} cm^-1")
    print(f"{name}: q = {root_q[name]**2:.4f}, sqrt q = {root_q[name]:.4f}")
    print(f"{name}: E_A = {lowA[0]:.6f}, E_E = {lowE[0]:.6f} cm^-1")
    print(f"{name}: splitting = {gap[name]:.6f} cm^-1"
          f" = {gap[name] * MHZ:.2f} MHz")
    print(f"{name}: tunnelling estimate = {estimate[name]:.6f} cm^-1,"
          f" excess {100 * (estimate[name] / gap[name] - 1):.1f} %")
    print(f"{name}: harmonic zero point = "
          f"{1.5 * np.sqrt(F[name] * V3):.2f} cm^-1")
    excitation = lowA[1] - lowA[0]
    kT = const.k * 300 / (const.h * const.c * 100)
    print(f"{name}: first A excitation = {excitation:.2f} cm^-1,"
          f" Boltzmann factor at 300 K = {np.exp(-excitation / kT):.3f}")
    print(f"{name}: K=1 offsets from mean = "
          + ", ".join(f"{x:.6f}" for x in offsets[name]) + " cm^-1")
    print(f"{name}: two-rotor error, |m| to 18: {basis_error[name][0]:.1e},"
          f" to 30: {basis_error[name][1]:.1e} cm^-1")
print(f"Reduction factor R = {ratio:.3f}")
print(f"Estimated R = {prefactor * exponential:.3f}"
      f" = {prefactor:.4f} (prefactor) x {exponential:.3f} (exponential)")
print(f"R with SiH3 wrongly held fixed = {fixed_frame:.1f}")
for kmax in (2, 3, 4, 5, 6):
    trial = [splitting(F[name], V3, kmax=kmax) for name in F]
    print(f"kmax {kmax}: splittings CH3 {trial[0]:.6f},"
          f" CD3 {trial[1]:.6f} cm^-1")
shift_R = abs(ratio_at(kmax=10) - ratio_at(kmax=14))
assert shift_R < 1e-5
print(f"Shift of R from kmax 10 to 14 = {shift_R:.1e}")
print(f"Estimate error at q=16: {100 * error[16]:.2f} %,"
      f" at q=64: {100 * error[64]:.2f} %")
print(f"R at V3 = 580: {ratio_at(V=580.0):.3f};"
      f" at 620 cm^-1: {ratio_at(V=620.0):.3f}")
print(f"R with V6 = +6: {ratio_at(V6=6.0):.3f};"
      f" V6 = -6 cm^-1: {ratio_at(V6=-6.0):.3f}")
print(f"R with CD3 barrier 594 cm^-1: {ratio_at(V_D=594.0):.3f}")
print(f"R with CD length 1.085 A: {ratio_at(r_D=1.085):.3f}")
print(f"R with F 1 % larger at barrier top: {ratio_at(eps=0.01):.3f}")
print(f"R with methyl angle 110 deg: {ratio_at(angle=110.0):.3f}")
print("checks complete")
```

Output:

```
Barrier V3 = 600 cm^-1; angle to axis = 111 deg
CH length = 1.09 A; SiH length = 1.48 A
Masses: H = 1.00783 u; D = 2.01410 u
hbar^2/2I for I = 1 u A^2: 16.8576 cm^-1
I: CH3 3.1309, CD3 6.2569, SiH3 5.7721 u A^2
A2 of SiH3 = 2.9205 cm^-1
CH3: A1 = 5.3844, F = 8.3049 cm^-1
CH3: q = 8.0274, sqrt q = 2.8333
CH3: E_A = 100.960252, E_E = 100.979010 cm^-1
CH3: splitting = 0.018758 cm^-1 = 562.35 MHz
CH3: tunnelling estimate = 0.020427 cm^-1, excess 8.9 %
CH3: harmonic zero point = 105.88 cm^-1
CH3: first A excitation = 191.28 cm^-1, Boltzmann factor at 300 K = 0.400
CH3: K=1 offsets from mean = -0.009265, -0.002645, 0.011910 cm^-1
CH3: two-rotor error, |m| to 18: 5.1e-08, to 30: 2.1e-12 cm^-1
CD3: A1 = 2.6942, F = 5.6148 cm^-1
CD3: q = 11.8734, sqrt q = 3.4458
CD3: E_A = 83.774083, E_E = 83.775575 cm^-1
CD3: splitting = 0.001492 cm^-1 = 44.74 MHz
CD3: tunnelling estimate = 0.001598 cm^-1, excess 7.1 %
CD3: harmonic zero point = 87.06 cm^-1
CD3: first A excitation = 160.38 cm^-1, Boltzmann factor at 300 K = 0.463
CD3: K=1 offsets from mean = -0.000533, -0.000461, 0.000994 cm^-1
CD3: two-rotor error, |m| to 18: 9.7e-07, to 30: 1.3e-12 cm^-1
Reduction factor R = 12.570
Estimated R = 12.781 = 1.1028 (prefactor) x 11.589 (exponential)
R with SiH3 wrongly held fixed = 393.4
kmax 2: splittings CH3 0.702600, CD3 0.913892 cm^-1
kmax 3: splittings CH3 0.044784, CD3 0.068322 cm^-1
kmax 4: splittings CH3 0.019080, CD3 0.003144 cm^-1
kmax 5: splittings CH3 0.018760, CD3 0.001510 cm^-1
kmax 6: splittings CH3 0.018758, CD3 0.001492 cm^-1
Shift of R from kmax 10 to 14 = 8.9e-09
Estimate error at q=16: 5.67 %, at q=64: 2.78 %
R at V3 = 580: 12.058; at 620 cm^-1: 13.094
R with V6 = +6: 12.754; V6 = -6 cm^-1: 12.388
R with CD3 barrier 594 cm^-1: 11.824
R with CD length 1.085 A: 12.182
R with F 1 % larger at barrier top: 12.473
R with methyl angle 110 deg: 12.504
checks complete
```
